# Why Joining Two Diblocks into a Triblock Barely Changes the Lamellar Period: verification in Python

```python
"""
Result under test: joining two symmetric AB diblocks (N segments each) at their
B ends leaves the strong-segregation lamellar period nearly unchanged:
    D = (32/pi^2)^(1/3) (chi/6)^(1/6) b N^(2/3),  N = length of the HALF chain.
Symbols: chi = interaction parameter per segment, b = statistical segment length,
D = full lamellar period, p = density of diblock B ends with volume mean 1.
Self-consistent field (SCF) part: lengths in b*sqrt(N), energies in kT, contour
length 1 = one half chain. The cell runs from the A midplane to the B midplane.
"""
import os
os.environ["OPENBLAS_NUM_THREADS"] = "1"
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar, root


def kinetic_matrix(points):
    """-(1/6) d2/dx2 on a unit cell with mirror planes at both ends."""
    n = np.arange(points)
    basis = np.sqrt(2 / points) * np.cos(np.pi * np.outer(n, (n + 0.5) / points))
    basis[0] /= np.sqrt(2)
    return basis.T @ (((np.pi * n) ** 2 / 6)[:, None] * basis)


KINETIC = {m: kinetic_matrix(m) for m in (48, 64, 96)}


def propagate(eig, start, length):
    e, v = eig
    return v @ (np.exp(-e * length) * (v.T @ start))


def contour_integral(eig, left, right, length):
    """Integral over s of |exp(-sH) left><exp(-(length-s)H) right|."""
    e, v = eig
    decay = np.exp(-e * length)
    gap = e[None, :] - e[:, None]
    same = np.abs(gap) < 1e-9
    weight = np.where(same, length * decay[:, None],
                      (decay[:, None] - decay[None, :]) / np.where(same, 1.0, gap))
    return v @ ((np.outer(v.T @ left, v.T @ right) * weight) @ v.T)


def melt(fields, half_period, joined):
    """Densities and partition function of diblocks or joined triblocks."""
    m = len(fields) // 2
    wa, wb = fields[:m], fields[m:]
    kin = KINETIC[m] / half_period ** 2
    eig_a, eig_b = eigh(kin + np.diag(wa)), eigh(kin + np.diag(wb))
    one = np.ones(m)
    q = propagate(eig_a, one, 0.5)
    if joined:
        other = propagate(eig_b, q, 1.0)
        z = np.mean(q * other)
        rho_b = contour_integral(eig_b, q, q, 1.0) / (2 * z)
    else:
        other = propagate(eig_b, one, 0.5)
        z = np.mean(q * other)
        rho_b = contour_integral(eig_b, q, one, 0.5) / z
    rho_a = contour_integral(eig_a, one, other, 0.5) / z
    stress = np.sum(kin * (rho_a + rho_b)) / m
    return np.diag(rho_a), np.diag(rho_b), np.log(z), stress, q, eig_b


def field_error(fields, result, chi_n):
    m = len(fields) // 2
    wa, wb = fields[:m], fields[m:]
    pin = np.mean(wa + wb)
    return np.concatenate([chi_n * (result[1] - 0.5) - 0.5 * (wa - wb) - pin,
                           chi_n * (result[0] - 0.5) + 0.5 * (wa - wb) - pin])


def relax(fields, half_period, joined, chi_n):
    """Anderson mixing; returns the best fields met, as a start for the root finder."""
    mix = 2 / chi_n
    old_w, old_d = [], []
    best, best_size = fields.copy(), np.inf
    w = fields.copy()
    for step in range(150):
        d = field_error(w, melt(w, half_period, joined), chi_n)
        size = np.max(np.abs(d))
        if not np.isfinite(size) or size > 1e3 * chi_n:
            break
        if size < best_size:
            best, best_size = w.copy(), size
        if size < 1e-3:
            break
        old_w.append(w.copy())
        old_d.append(d.copy())
        old_w, old_d = old_w[-9:], old_d[-9:]
        new = w + mix * d
        if step > 30:
            dw = np.array([w - x for x in old_w[:-1]]).T
            dd = np.array([d - x for x in old_d[:-1]]).T
            coeff = np.linalg.lstsq(dd, d, rcond=1e-10)[0]
            new = new - (dw + mix * dd) @ coeff
        w = new
    return best


def solve(chi_n, joined, fields, half_period, free_period=True):
    """Self-consistent melt; with free_period the period is relaxed as well."""
    start = relax(fields, half_period, joined, chi_n)

    def equations(u):
        if not free_period:
            return field_error(u, melt(u, half_period, joined), chi_n)
        res = melt(u[:-1], np.exp(u[-1]), joined)
        return np.append(field_error(u[:-1], res, chi_n), 10 * res[3])

    u0 = np.append(start, np.log(half_period)) if free_period else start
    sol = root(equations, u0, method="hybr", options={"xtol": 1e-10})
    assert np.max(np.abs(equations(sol.x))) < 1e-5, "SCF not converged"
    w = sol.x[:-1] if free_period else sol.x
    length = np.exp(sol.x[-1]) if free_period else half_period
    res = melt(w, length, joined)
    m = len(w) // 2
    assert res[0][0] > 0.9 and res[1][-1] > 0.9, "not the A-B lamella"
    energy = -res[2] / (2 if joined else 1) + np.mean(
        chi_n * res[0] * res[1] - w[:m] * res[0] - w[m:] * res[1])
    return {"w": w, "half": length, "D": 2 * length, "F": energy, "res": res}


def end_overlap(di):
    """Volume mean of p^2 for the B ends of a diblock melt."""
    p = propagate(di["res"][5], di["res"][4], 0.5) / np.exp(di["res"][2])
    assert abs(np.mean(p) - 1) < 1e-8
    return np.mean(p ** 2)


# ---- strong-segregation ingredients, from their definitions (b = 1) ----
for x in (0.1, 0.5, 0.9):          # layer height 1, strand length 1
    fill = quad(lambda y: (2 / np.pi) * y / np.sqrt((1 + y) * (y + x)), x, 1,
                weight="alg", wvar=(-0.5, -0.5))[0]
    assert abs(fill - 1) < 1e-7


def path_energy(x0):
    return quad(lambda s: 1.5 * (x0 * np.pi / 2 * np.cos(np.pi * s / 2)) ** 2, 0, 1)[0]


brush = quad(lambda t: np.sin(t) * path_energy(np.sin(t)), 0, np.pi / 2)[0]
assert abs(brush - np.pi ** 2 / 8) < 1e-8


def interface_energy(width, chi):
    def density(x):
        phi = 0.5 * (1 + np.tanh(2 * x / width))
        slope = 1 / (width * np.cosh(2 * x / width) ** 2)
        mixed = 0.25 / np.cosh(2 * x / width) ** 2
        assert abs(mixed - phi * (1 - phi)) < 1e-12
        return slope ** 2 / (24 * mixed) + chi * mixed
    return 2 * quad(density, 0, 8 * width)[0]


N_HALF, CHI, B_NM, V_NM3 = 300, 0.20, 0.60, 0.118
best = minimize_scalar(lambda w: interface_energy(w, CHI), bounds=(0.3, 8),
                       method="bounded", options={"xatol": 1e-8})
assert abs(best.fun - np.sqrt(CHI / 6)) < 1e-6
assert abs(best.x - 2 / np.sqrt(6 * CHI)) < 1e-3


def sst_period(chi_n):
    return (32 / np.pi ** 2) ** (1 / 3) * (chi_n / 6) ** (1 / 6)


chi_n0 = CHI * N_HALF
# two blocks, each of height D/4 and contour length 1/2
tension = best.fun * np.sqrt(N_HALF)
sst = minimize_scalar(lambda d: 2 * brush * (d / 4) ** 2 / 0.5 + 2 * tension / d,
                      bounds=(0.5, 6), method="bounded", options={"xatol": 1e-9})
assert abs(sst.x / sst_period(chi_n0) - 1) < 1e-5

# ---- full SCF periods of both architectures ----
M = 48
grid = (np.arange(M) + 0.5) / M
shape = np.tanh(3 * np.cos(np.pi * grid))
guess = 0.5 * 30 * np.concatenate([-shape, shape])
half = sst_period(30) / 2
di, tri = {}, {}
previous = 30
for chi_n in (30, 42, 60, 85, 120):
    guess = guess * chi_n / previous
    half *= (chi_n / previous) ** (1 / 6)
    di[chi_n] = solve(chi_n, False, guess, half)
    guess, half, previous = di[chi_n]["w"], di[chi_n]["half"], chi_n
    if chi_n in (30, 60, 120):
        tri[chi_n] = solve(chi_n, True, guess, half)

key = int(round(chi_n0))
d0, t0 = di[key], tri[key]
step = 0.04
side = [solve(key, False, d0["w"], d0["half"] * np.exp(s), False) for s in (-step, step)]
side_t = [solve(key, True, t0["w"], t0["half"] * np.exp(s), False) for s in (-step, step)]
same_d = solve(key, True, t0["w"], d0["half"], False)
join_scf = 2 * same_d["F"] - 2 * d0["F"]
overlap = end_overlap(d0)
join_est = -np.log(overlap)
curvature = (side[0]["F"] + side[1]["F"] - 2 * d0["F"]) / step ** 2
curvature_sst = 3 * np.pi ** 2 * d0["D"] ** 2 / 16
slope = np.log(end_overlap(side[1]) / end_overlap(side[0])) / (2 * step)
shift_est = slope / (2 * curvature)
shift_scf = np.log(t0["D"] / d0["D"])

# mesh convergence: the same two melts on a finer grid
fine_grid = (np.arange(64) + 0.5) / 64


def refine(w):
    return np.concatenate([np.interp(fine_grid, grid, w[:M]),
                           np.interp(fine_grid, grid, w[M:])])


fine_d = solve(key, False, refine(d0["w"]), d0["half"])
fine_t = solve(key, True, refine(t0["w"]), t0["half"])

# bridges: both A midplanes in one cell, start left and arrive right of B midplane
wb = t0["w"][M:]
wide = eigh(KINETIC[96] / (2 * t0["half"]) ** 2 + np.diag(np.append(wb, wb[::-1])))
q_left = np.append(t0["res"][4], np.zeros(M))
arrive = propagate(wide, q_left, 1.0)
to_right = np.dot(arrive[M:], t0["res"][4][::-1])
to_left = np.dot(arrive[:M], t0["res"][4])
bridge = to_right / (to_right + to_left)

# ---- size of neglected effects ----


def debye(x, t):
    return 2 * (t * x + np.exp(-t * x) - 1) / x ** 2


def spinodal(x):
    own, total = debye(x, 0.5), debye(x, 1.0)
    cross = (total - 2 * own) / 2
    return 0.5 * total / (own ** 2 - cross ** 2)


order_mf = minimize_scalar(spinodal, bounds=(1, 8), method="bounded").fun
n_bar = N_HALF * B_NM ** 6 / V_NM3 ** 2
order_fl = order_mf + 41 * n_bar ** (-1 / 3)
coil = B_NM * np.sqrt(N_HALF)
D_di, D_tri = coil * d0["D"], coil * t0["D"]
D_long = coil * np.sqrt(2) * di[2 * key]["D"]
width_nm = best.x * B_NM
stretch = np.pi * (D_di / 4) / (2 * (N_HALF / 2)) / B_NM

print(f"half-chain length N = {N_HALF} segments, triblock {2 * N_HALF} segments")
print(f"chi = {CHI:.2f}, b = {B_NM:.2f} nm, segment volume = {V_NM3:.3f} nm^3")
print(f"chi N (half chain) = {chi_n0:.1f}, b sqrt(N) = {coil:.3f} nm")
print(f"brush energy coefficient = {brush:.5f} kT")
print(f"interfacial tension = {best.fun / V_NM3 * B_NM:.4f} kT/nm^2")
print(f"infinite-chain interface width = {width_nm:.3f} nm = {best.x:.2f} b")
print(f"strong-segregation prefactor D/(b chi^(1/6) N^(2/3)) = {sst_period(1):.4f}")
print(f"strong-segregation period, diblock N and triblock = {coil * sst.x:.2f} nm")
print(f"strong-segregation energy per half chain = {sst.fun:.3f} kT")
print("SCF periods in b sqrt(N): chi N, diblock, triblock, ratio, diblock/strong-seg.")
for c in (30, 60, 120):
    print(f"  {c:4d}  {di[c]['D']:.4f}  {tri[c]['D']:.4f}  "
          f"{tri[c]['D'] / di[c]['D']:.4f}  {di[c]['D'] / sst_period(c):.4f}")
print(f"SCF period, diblock N = {D_di:.2f} nm")
print(f"SCF period, triblock 2N = {D_tri:.2f} nm")
print(f"SCF period, unjoined diblock 2N = {D_long:.2f} nm")
print(f"ratio diblock 2N / diblock N = {D_long / D_di:.4f}; 2^(2/3) = {2 ** (2 / 3):.4f}")
print(f"mean of p^2 over the volume = {overlap:.4f}")
print(f"joining energy at equal D: SCF {join_scf:.4f} kT, -ln<p^2> {join_est:.4f} kT")
print(f"d ln<p^2> / d ln D = {slope:.4f}")
print(f"curvature of F_di in ln D: SCF {curvature:.3f} kT, leading {curvature_sst:.3f} kT")
print(f"shift of ln D by joining: SCF {shift_scf:.4f}, estimate {shift_est:.4f}")
print(f"bridge fraction = {bridge:.4f}, loop fraction = {1 - bridge:.4f}")
print(f"mesh 48 to 64 shift: diblock {coil * (fine_d['D'] - d0['D']):.1e} nm, "
      f"triblock {coil * (fine_t['D'] - t0['D']):.1e} nm")
print(f"invariant degree of polymerization (half chain) = {n_bar:.0f}")
print(f"diblock ordering chi N: mean field {order_mf:.3f}, with fluctuations {order_fl:.2f}")
print(f"largest slope of strong-segregation path per segment / b = {stretch:.3f}")
print(f"strong-segregation period change for 10 % longer chains = {100 * (1.1 ** (2 / 3) - 1):.2f} %")

for c in (30, 60, 120):
    assert abs(tri[c]["D"] / di[c]["D"] - 1) < 0.08
assert abs(D_long / D_di - 2 ** (2 / 3)) < 0.10
assert abs(di[120]["D"] / sst_period(120) - 1) < 0.15
assert min(s["F"] for s in side) > d0["F"]
assert min(s["F"] for s in side_t) > t0["F"]
# the estimate drops terms of second order in the change of the fields
assert abs(join_scf - join_est) < 0.25 * abs(join_scf)
assert 0.5 < shift_est / shift_scf < 2.0
assert abs(curvature / curvature_sst - 1) < 0.30
assert abs(fine_d["D"] / d0["D"] - 1) < 1e-3
assert abs(fine_t["D"] / t0["D"] - 1) < 1e-3
assert 0.2 < bridge < 0.5
assert order_fl < chi_n0 and stretch < 0.3
print("every check passed")
```

It prints:

```
half-chain length N = 300 segments, triblock 600 segments
chi = 0.20, b = 0.60 nm, segment volume = 0.118 nm^3
chi N (half chain) = 60.0, b sqrt(N) = 10.392 nm
brush energy coefficient = 1.23370 kT
interfacial tension = 0.9283 kT/nm^2
infinite-chain interface width = 1.095 nm = 1.83 b
strong-segregation prefactor D/(b chi^(1/6) N^(2/3)) = 1.0980
strong-segregation period, diblock N and triblock = 22.58 nm
strong-segregation energy per half chain = 4.367 kT
SCF periods in b sqrt(N): chi N, diblock, triblock, ratio, diblock/strong-seg.
    30  1.8276  1.9012  1.0403  0.9443
    60  2.1187  2.1727  1.0255  0.9752
   120  2.4169  2.4599  1.0178  0.9911
SCF period, diblock N = 22.02 nm
SCF period, triblock 2N = 22.58 nm
SCF period, unjoined diblock 2N = 35.52 nm
ratio diblock 2N / diblock N = 1.6133; 2^(2/3) = 1.5874
mean of p^2 over the volume = 2.0558
joining energy at equal D: SCF -0.6982 kT, -ln<p^2> -0.7207 kT
d ln<p^2> / d ln D = 0.4511
curvature of F_di in ln D: SCF 7.504 kT, leading 8.307 kT
shift of ln D by joining: SCF 0.0252, estimate 0.0301
bridge fraction = 0.4184, loop fraction = 0.5816
mesh 48 to 64 shift: diblock -7.5e-09 nm, triblock -1.4e-08 nm
invariant degree of polymerization (half chain) = 1005
diblock ordering chi N: mean field 10.495, with fluctuations 14.59
largest slope of strong-segregation path per segment / b = 0.096
strong-segregation period change for 10 % longer chains = 6.56 %
every check passed
```
